**Gibbs–Thomson shift of a 1 nm platinum particle**

The program tests Δμ = 2γΩ/r, where Δμ is the chemical potential of an atom in the particle relative to the bulk, γ the surface energy, Ω the atomic volume and r the radius. For γ = 2.5 J/m2, Ω = 0.0151 nm3 and r = 1 nm the output gives 0.4712 eV, against a mean surface energy of 0.7069 eV per atom. It asserts that finite differences in atom number reproduce the shift for a sphere and for a supported cap whose contact angle is found by numerical minimization. A lattice-gas sum is asserted to match the exponential adatom enrichment, which is about 1.4 × 10⁴ at 573 K. Bond counts of truncated octahedra with 201 and 586 atoms are asserted to agree with the faceted continuum formula within 1 percent. Further assertions cover the formulas for curvature, elastic relaxation and adsorption; the thermal change is only evaluated. With the rough inputs used, facets, curvature and adsorbed oxygen each move the shift by about a tenth, while elastic relaxation and temperature matter less.

## Numerical check

```python
"""Gibbs-Thomson shift of a small platinum particle.

Result under test: an atom in a sphere of radius r has a chemical potential
higher than in the bulk by shift = 2*gamma*omega/r, where gamma is the surface
energy and omega the atomic volume. Internal units: eV, nm, K.
The program also tests a supported cap, adatom enrichment, and the size of
effects left out: facets, curvature, elasticity, adsorption, temperature.
"""
import numpy as np
from scipy.constants import e, k, physical_constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull, cKDTree
from scipy.special import comb

J_PER_M2 = 1e-18 / e          # one J/m2 in eV/nm2
GPA = 1e9 * 1e-27 / e         # one GPa in eV/nm3
HARTREE = physical_constants["Hartree energy in eV"][0]

gamma_si = 2.5
gamma = gamma_si * J_PER_M2
omega = 0.0151
radius = 1.0
temperature = 573.0
kT = k * temperature / e


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def sphere_radius(n):
    return (3 * n * omega / (4 * np.pi)) ** (1 / 3)


def sphere_area(n):
    return 4 * np.pi * sphere_radius(n) ** 2


def slope(energy, n):
    """Central difference in atom number, step of one atom."""
    return (energy(n + 1) - energy(n - 1)) / 2


def surface_energy(n):
    return gamma * sphere_area(n)


# Sphere: derivative, mean excess, discreteness and stability
atoms = 4 * np.pi * radius**3 / (3 * omega)
shift = 2 * gamma * omega / radius
assert close(slope(surface_energy, atoms), shift, 1e-5)
mean_excess = surface_energy(atoms) / atoms
assert close(mean_excess, 3 * gamma * omega / radius, 1e-10)
last_atom = surface_energy(atoms) - surface_energy(atoms - 1)
discrete_change = last_atom - shift
assert close(discrete_change, shift / (6 * atoms), 0.01)
curvature_n = (surface_energy(atoms + 1) - 2 * surface_energy(atoms)
               + surface_energy(atoms - 1))
assert close(curvature_n, -shift / (3 * atoms), 1e-3)

# Supported cap: the contact angle is found by minimizing at fixed volume
contact_angle = np.radians(120.0)
base_cost = -gamma * np.cos(contact_angle)   # interface minus bare substrate


def cap_volume_factor(angle):
    c = np.cos(angle)
    return np.pi * (2 - 3 * c + c**3) / 3


def cap_minimum(n):
    def energy(angle):
        r = (n * omega / cap_volume_factor(angle)) ** (1 / 3)
        cap_area = 2 * np.pi * r**2 * (1 - np.cos(angle))
        base_area = np.pi * (r * np.sin(angle)) ** 2
        return gamma * cap_area + base_cost * base_area
    return minimize_scalar(energy, bounds=(0.3, 3.0), method="bounded",
                           options={"xatol": 1e-9})


cap_atoms = cap_volume_factor(contact_angle) * radius**3 / omega
assert abs(cap_minimum(cap_atoms).x - contact_angle) < 1e-4
cap_shift = slope(lambda n: cap_minimum(n).fun, cap_atoms)
assert close(cap_shift, shift, 1e-4)

# Adatom enrichment: explicit lattice-gas sum against the exponential
adatom_energy = 1.0           # above an atom in bulk metal, model value
sites = 200


def mean_adatoms(mu):
    n = np.arange(21)         # higher terms are negligible when dilute
    weights = comb(sites, n) * np.exp(-n * (adatom_energy - mu) / kT)
    return np.sum(n * weights) / np.sum(weights)


enrichment = np.exp(shift / kT)
# tolerance covers the site blocking left out of the dilute formula
assert close(mean_adatoms(shift) / mean_adatoms(0.0), enrichment, 1e-4)
linear_enrichment = 1 + shift / kT
large_radius = 2.0
large_shift = slope(surface_energy, 4 * np.pi * large_radius**3 / (3 * omega))
assert close(large_shift, shift * radius / large_radius, 1e-5)
driving = shift - large_shift

# Facets: bond counts of fcc truncated octahedra against the continuum
lattice = (4 * omega) ** (1 / 3)
corners = np.array([p for p in np.ndindex(5, 5, 5)]) - 2
corners = corners[[sorted(abs(p)) == [0, 1, 2] for p in corners]]
hull = ConvexHull(corners)
area_ratio = hull.area / (36 * np.pi * hull.volume**2) ** (1 / 3)
square_part = 6 * 2.0 / hull.area            # squares of edge sqrt(2)
gamma_per_bond = (4 * square_part
                  + 2 * np.sqrt(3) * (1 - square_part)) / lattice**2
bond = gamma / gamma_per_bond


def cluster(m):
    """Atom number, broken bonds and lowest coordination; m steps per edge."""
    axis = np.arange(-2 * m, 2 * m + 1)
    p = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    keep = (np.abs(p).sum(axis=1) <= 3 * m) & ((p.sum(axis=1) - m) % 2 == 0)
    tree = cKDTree(p[keep])
    pairs = tree.query_pairs(1.5, output_type="ndarray")
    coordination = np.bincount(pairs.ravel(), minlength=keep.sum())
    return keep.sum(), 6 * keep.sum() - len(pairs), coordination.min()


n_small, broken_small, lowest = cluster(2)
n_big, broken_big, lowest_big = cluster(3)
assert lowest == 6 and lowest_big == 6
atomistic = bond * (broken_big - broken_small) / (n_big - n_small)
continuum = (area_ratio * gamma * (sphere_area(n_big) - sphere_area(n_small))
             / (n_big - n_small))
# tolerance covers edge and corner energies absent from the continuum
assert close(atomistic, continuum, 0.01)
facet_change = (area_ratio - 1) * shift
corner_shift = bond * (6 - lowest)

# Curvature-dependent surface energy
delta = 0.1


def curved_energy(n):
    return surface_energy(n) * (1 - 2 * delta / sphere_radius(n))


curved_change = slope(curved_energy, atoms) - shift
assert close(curved_change, -shift * delta / radius, 1e-3)

# Elastic relaxation by surface stress
stress_si, modulus_gpa = 5.0, 280.0
stress, modulus = stress_si * J_PER_M2, modulus_gpa * GPA


def relaxation(n):
    area, volume = sphere_area(n), n * omega
    return minimize_scalar(
        lambda s: 2 * stress * area * s + 4.5 * modulus * volume * s**2,
        bounds=(-0.1, 0.1), method="bounded", options={"xatol": 1e-10})


strain = relaxation(atoms).x
assert close(strain, -2 * stress / (3 * modulus * radius), 1e-4)
elastic_change = slope(lambda n: relaxation(n).fun, atoms)
assert close(elastic_change,
             -2 * stress**2 * omega / (3 * modulus * radius**2), 1e-3)

# Adsorbed oxygen: integrate the adsorption equation up to the gas potential
site_fraction, gain = 0.25, 0.5
site_density = site_fraction * 4 / (np.sqrt(3) * lattice**2)
gamma_drop = quad(lambda x: site_density / (1 + np.exp(-x / kT)),
                  -40 * kT, gain)[0]
assert close(gamma_drop, site_density * gain, 1e-3)
adsorbate_change = -2 * gamma_drop * omega / radius

# Surface energy falling with temperature, from room temperature upwards
gamma_slope_si, room = -2e-4, 293.0
thermal_change = (2 * gamma_slope_si * J_PER_M2 * (temperature - room)
                  * omega / radius)

print(f"surface energy, given: {gamma_si:.1f} J/m2")
print(f"surface energy, converted: {gamma:.3f} eV/nm2")
print(f"atomic volume: {omega:.4f} nm3")
print(f"particle radius: {radius:.1f} nm")
print(f"atoms in the sphere: {atoms:.1f}")
print(f"total surface energy: {surface_energy(atoms):.1f} eV")
print(f"Gibbs-Thomson shift: {shift:.4f} eV")
print(f"Gibbs-Thomson shift: {shift / HARTREE:.5f} hartree")
print(f"shift from finite difference: {slope(surface_energy, atoms):.4f} eV")
print(f"mean surface energy per atom: {mean_excess:.4f} eV")
print(f"one-atom step minus shift: {discrete_change:.5f} eV")
print(f"change of shift per added atom: {curvature_n:.6f} eV")
print(f"contact angle of cap: {np.degrees(contact_angle):.0f} degrees")
print(f"atoms in cap of same curvature: {cap_atoms:.1f}")
print(f"shift of cap, numerical: {cap_shift:.4f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"shift over kT: {shift / kT:.3f}")
print(f"adatom enrichment over bulk: {enrichment:.3e}")
print(f"linearized enrichment: {linear_enrichment:.2f}")
print(f"larger particle radius: {large_radius:.1f} nm")
print(f"shift of larger particle: {large_shift:.4f} eV")
print(f"driving force, small to large: {driving:.4f} eV")
print(f"adatom ratio, small to large: {np.exp(driving / kT):.1f}")
print(f"lattice constant from atomic volume: {lattice:.4f} nm")
print(f"facet-to-sphere area ratio: {area_ratio:.4f}")
print(f"bond energy in facet model: {bond:.4f} eV")
print(f"cluster sizes: {n_small} and {n_big} atoms")
print(f"broken bonds: {broken_small} and {broken_big}")
print(f"cluster slope, bond count: {atomistic:.4f} eV")
print(f"cluster slope, continuum: {continuum:.4f} eV")
print(f"corner coordination: {lowest}")
print(f"shift for removing one corner atom: {corner_shift:.3f} eV")
print(f"facet change of shift: {facet_change:+.4f} eV")
print(f"shift with facets: {shift + facet_change:.4f} eV")
print(f"facet factor in enrichment: {np.exp(facet_change / kT):.2f}")
print(f"curvature length, rough: {delta:.1f} nm")
print(f"curvature change of shift: {curved_change:+.4f} eV")
print(f"surface stress, rough: {stress_si:.1f} J/m2")
print(f"bulk modulus, rough: {modulus_gpa:.0f} GPa")
print(f"linear elastic strain: {100 * strain:.2f} percent")
print(f"elastic change of shift: {elastic_change:+.4f} eV")
print(f"oxygen sites per surface atom, model: {site_fraction:.2f}")
print(f"net gain per adsorbed oxygen, model: {gain:.1f} eV")
print(f"oxygen site density: {site_density:.3f} per nm2")
print(f"fall of surface energy by oxygen: {gamma_drop:.3f} eV/nm2")
print(f"oxygen change of shift: {adsorbate_change:+.4f} eV")
print(f"oxygen factor in enrichment: {np.exp(adsorbate_change / kT):.3f}")
print(f"surface energy slope, rough: {gamma_slope_si:.1e} J/m2/K")
print(f"reference temperature for slope: {room:.0f} K")
print(f"thermal change of shift: {thermal_change:+.4f} eV")
print("PASS")
```

Printed output:

```
surface energy, given: 2.5 J/m2
surface energy, converted: 15.604 eV/nm2
atomic volume: 0.0151 nm3
particle radius: 1.0 nm
atoms in the sphere: 277.4
total surface energy: 196.1 eV
Gibbs-Thomson shift: 0.4712 eV
Gibbs-Thomson shift: 0.01732 hartree
shift from finite difference: 0.4712 eV
mean surface energy per atom: 0.7069 eV
one-atom step minus shift: 0.00028 eV
change of shift per added atom: -0.000566 eV
contact angle of cap: 120 degrees
atoms in cap of same curvature: 234.1
shift of cap, numerical: 0.4712 eV
temperature: 573 K
thermal energy kT: 0.04938 eV
shift over kT: 9.544
adatom enrichment over bulk: 1.395e+04
linearized enrichment: 10.54
larger particle radius: 2.0 nm
shift of larger particle: 0.2356 eV
driving force, small to large: 0.2356 eV
adatom ratio, small to large: 118.1
lattice constant from atomic volume: 0.3924 nm
facet-to-sphere area ratio: 1.0990
bond energy in facet model: 0.6702 eV
cluster sizes: 201 and 586 atoms
broken bonds: 258 and 528
cluster slope, bond count: 0.4700 eV
cluster slope, continuum: 0.4700 eV
corner coordination: 6
shift for removing one corner atom: 0.000 eV
facet change of shift: +0.0467 eV
shift with facets: 0.5179 eV
facet factor in enrichment: 2.57
curvature length, rough: 0.1 nm
curvature change of shift: -0.0471 eV
surface stress, rough: 5.0 J/m2
bulk modulus, rough: 280 GPa
linear elastic strain: -1.19 percent
elastic change of shift: -0.0056 eV
oxygen sites per surface atom, model: 0.25
net gain per adsorbed oxygen, model: 0.5 eV
oxygen site density: 3.750 per nm2
fall of surface energy by oxygen: 1.875 eV/nm2
oxygen change of shift: -0.0566 eV
oxygen factor in enrichment: 0.318
surface energy slope, rough: -2.0e-04 J/m2/K
reference temperature for slope: 293 K
thermal change of shift: -0.0106 eV
PASS
```
